# Why a frozen zero-bias transmission cannot predict rectification: verification in Python

```python
# RESULT UNDER TEST
# One level between two leads, mu_L = +u/2, mu_R = -u/2 (u = e*V, in eV),
# level energy eps0 + eta*u. With wide-band, bias-independent couplings,
#   |I(V)| = |I(-V)|  if and only if  eps0*eta = 0,
# and for u > 0 the negative polarity carries more when eps0*eta > 0.
# A transmission frozen at zero bias gives an odd current in a symmetric window;
# in a window tied to one contact it equals a level pinned to that contact.
# gl, gr: couplings (level widths) to L and R; kT: thermal energy; energies in eV.
# eta = +1/2: pinned to L; eta = -1/2: pinned to R; eta = 0: midway.
# Positive current = electron flow from L to R.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import digamma, expit

E = np.linspace(-4.0, 4.0, 16001)
dE = E[1] - E[0]
PA_PER_EV = const.e**2 / const.h * 1e12   # one spin channel, pA per eV of integral


def window(energy, mu_l, mu_r, kT):
    return expit((mu_l - energy) / kT) - expit((mu_r - energy) / kT)


def integral_numeric(u, eta, eps0, gl, gr, kT, offset=0.0):
    """Integral of T*(f_L-f_R) by quadrature; offset moves the window by offset*u."""
    green = 1.0 / (E - eps0 - eta * u + 0.5j * (gl + gr))
    trans = gl * gr * np.abs(green)**2
    return np.sum(trans * window(E, (offset + 0.5) * u, (offset - 0.5) * u, kT)) * dE


def phase(distance, g, kT):
    return digamma(0.5 + (g / 2 + 1j * distance) / (2 * np.pi * kT)).imag


def integral_closed(u, eta, eps0, gl, gr, kT):
    g, level = gl + gr, eps0 + eta * u
    return 2 * gl * gr / g * (phase(u / 2 - level, g, kT) - phase(-u / 2 - level, g, kT))


def integral_chain(u, eta, eps0, tl2, tr2, t, kT):
    """Leads are semi-infinite chains (hopping t) whose bands move with the bias."""
    lim = min(2 * t - abs(u) / 2, 4.0)
    en = np.linspace(-lim, lim, 40001)

    def sigma(tc2, shift):
        x = en - shift
        return tc2 * (x - 1j * np.sqrt(np.maximum(4 * t**2 - x**2, 0))) / (2 * t**2)
    sl, sr = sigma(tl2, u / 2), sigma(tr2, -u / 2)
    green = 1.0 / (en - eps0 - eta * u - sl - sr)
    trans = 4 * sl.imag * sr.imag * np.abs(green)**2
    return np.sum(trans * window(en, u / 2, -u / 2, kT)) * (en[1] - en[0])


def dynamic_current(u, eta, eps0, tl2, tr2, kT, n=200, t1=60.0, t2=140.0):
    """Exact evolution after joining two half-filled chains to the level (hbar = t = 1)."""
    lead = -np.eye(n, k=1) - np.eye(n, k=-1)
    w, v = np.linalg.eigh(lead)
    filled = (v * expit(-w / kT)) @ v.T
    ham = np.zeros((2 * n + 1, 2 * n + 1))
    rho = np.zeros_like(ham)
    ham[:n, :n] = lead + u / 2 * np.eye(n)
    ham[n + 1:, n + 1:] = lead - u / 2 * np.eye(n)
    ham[n, n] = eps0 + eta * u
    ham[n - 1, n] = ham[n, n - 1] = -np.sqrt(tl2)
    ham[n + 1, n] = ham[n, n + 1] = -np.sqrt(tr2)
    rho[:n, :n] = filled
    rho[n + 1:, n + 1:] = filled
    w, v = np.linalg.eigh(ham)
    transferred = []
    for time in (t1, t2):
        prop = (v * np.exp(-1j * w * time)) @ v.T
        occ = ((prop @ rho) * prop.conj()).sum(axis=1).real
        transferred.append((occ[n + 1:].sum() - occ[:n].sum()) / 2)
    return (transferred[1] - transferred[0]) / (t2 - t1)


# ---------- general tests ----------
rng = np.random.default_rng(7)
for _ in range(200):
    gl, gr = rng.uniform(0.02, 0.3, 2)
    kT, u = rng.uniform(0.01, 0.05), rng.uniform(0.1, 1.5)
    eps0 = rng.choice([-1, 1]) * rng.uniform(0.05, 0.8)
    eta = rng.choice([-1, 1]) * rng.uniform(0.05, 0.5)
    plus = integral_numeric(u, eta, eps0, gl, gr, kT)
    minus = integral_numeric(-u, eta, eps0, gl, gr, kT)
    assert np.sign(abs(minus) - abs(plus)) == np.sign(eps0 * eta)
    assert abs(plus - integral_closed(u, eta, eps0, gl, gr, kT)) < 1e-8 * abs(plus)
    for eta_null, eps_null in ((0.0, eps0), (eta, 0.0)):
        a = integral_numeric(u, eta_null, eps_null, gl, gr, kT)
        b = integral_numeric(-u, eta_null, eps_null, gl, gr, kT)
        assert abs(a + b) < 1e-9 * abs(a)
    shifted = integral_numeric(u, 0.0, eps0, gl, gr, kT, offset=-eta)
    # frozen transmission in a moved window = moving level in a symmetric window
    assert abs(shifted - integral_closed(u, eta, eps0, gl, gr, kT)) < 1e-8 * abs(shifted)
    mirror = integral_numeric(-u, -eta, eps0, gl, gr, kT)
    assert abs(mirror + integral_closed(u, eta, eps0, gl, gr, kT)) < 1e-8 * abs(mirror)

chain = dict(eps0=0.5, tl2=0.16, tr2=0.09, kT=0.05)
chain_rows = []
for eta in (0.5, 0.0, -0.5):
    flows = []
    for u in (1.0, -1.0):
        exact = dynamic_current(u, eta, **chain)
        landauer = integral_chain(u, eta, t=1.0, **chain) / (2 * np.pi)
        assert abs(exact - landauer) < 0.01 * abs(landauer)
        flows.append(exact)
    chain_rows.append((eta, flows[0], flows[1], abs(flows[1] / flows[0])))
assert chain_rows[0][3] > 4 and chain_rows[2][3] < 0.25
assert abs(np.log(chain_rows[1][3])) < 0.15

# ---------- worked example: rough typical values ----------
TEMP, EPS0, GL, GR, POL = 300.0, 0.45, 0.040, 1.0e-5, 0.4
KT = const.k * TEMP / const.e
WORK, GAP, LAYER, EPS_R = 4.5, 0.5, 0.3, 3.0      # eV, nm, nm, relative permittivity
HOMO, CHARGING, REORG, BAND = -1.6, 1.0, 0.2, 5.0  # eV
VB = 1.0                                           # reference bias, V
SPINS = (GR * (1 + POL), GR * (1 - POL))


def current(u, eta):
    return PA_PER_EV * sum(integral_closed(u, eta, EPS0, GL, g, KT) for g in SPINS)


def ratio(func):
    return abs(func(-VB) / func(VB))


def kappa(barrier):
    return np.sqrt(2 * const.m_e * const.e * barrier) / const.hbar * 1e-9  # 1/nm


def extended(u, eta=0.5, barrier=False, second=False, direct=False, shift=0.0):
    """Current in pA with chosen neglected effects switched on.

    The two orbitals add without interference; shared channels in the contacts
    can raise or lower the ratio, depending on the coupling signs.
    Direct tunnelling is taken as one channel per spin.
    """
    decay = kappa(WORK + (eta - 0.5) * u / 2 - E)
    scale = np.exp(-2 * GAP * (decay - kappa(WORK - EPS0))) if barrier else 1.0
    trans = np.zeros_like(E)
    for g_spin in SPINS:
        gr = g_spin * scale
        for level in ([EPS0 + shift, HOMO] if second else [EPS0 + shift]):
            trans += GL * gr / ((E - level - eta * u)**2 + (GL + gr)**2 / 4)
    if direct:
        trans += 2 * np.exp(-2 * decay * (GAP + LAYER))
    return PA_PER_EV * np.sum(trans * window(E, u / 2, -u / 2, KT)) * dE


assert abs(extended(VB) / current(VB, 0.5) - 1) < 1e-7
for u in (VB, -VB):   # very wide lead bands must reproduce the closed form
    wide = integral_chain(u, 0.5, EPS0, GL * 50, GR * 50, 100.0, KT)
    assert abs(wide / integral_closed(u, 0.5, EPS0, GL, GR, KT) - 1) < 2e-3

# frozen transmission, three placements of the window
frozen = {}
for name, off in (("symmetric", 0.0), ("L grounded", -0.5), ("R grounded", 0.5)):
    frozen[name] = ratio(lambda u: sum(
        integral_numeric(u, 0.0, EPS0, GL, g, KT, offset=off) for g in SPINS))
R_pin = ratio(lambda u: current(u, 0.5))
assert abs(frozen["symmetric"] - 1) < 1e-9
assert abs(frozen["L grounded"] / R_pin - 1) < 1e-7
assert abs(frozen["R grounded"] * R_pin - 1) < 1e-7
R_est = 2 * np.pi * EPS0 * (EPS0 + VB) / (GL * VB)
assert abs(R_est / R_pin - 1) < 0.06   # estimate counts the whole resonance as inside the window

# small-bias law: coefficient of u^2
g = GL + GR
t0 = GL * GR / ((E - EPS0)**2 + g**2 / 4)
slope = -2 * (E - EPS0) * t0 / ((E - EPS0)**2 + g**2 / 4)
thermal = expit(E / KT) * expit(-E / KT) / KT
lin, quadratic = np.sum(t0 * thermal) * dE, -0.5 * np.sum(slope * thermal) * dE
us = 0.002
even = (integral_numeric(us, 0.5, EPS0, GL, GR, KT)
        + integral_numeric(-us, 0.5, EPS0, GL, GR, KT)) / (2 * us**2)
assert abs(even / quadratic - 1) < 2e-3
u_low = 0.05
ip, im = abs(current(u_low, 0.5)), abs(current(-u_low, 0.5))
asym, asym_est = (im - ip) / (im + ip), -quadratic * u_low / lin
assert abs(asym / asym_est - 1) < 0.05

# change of occupation under bias (level pinned to L) and first-order charging shift
dn_closed, dn_numeric = 0.0, 0.0
for gr in SPINS:
    gs = GL + gr
    dn_closed += gr / gs * (phase(VB - EPS0, gs, KT) - phase(-EPS0, gs, KT)) / np.pi
    spectral = gr / ((E - EPS0)**2 + gs**2 / 4) / (2 * np.pi)
    dn_numeric += np.sum(spectral * window(E, VB, 0.0, KT)) * dE
assert abs(dn_closed / dn_numeric - 1) < 1e-7

# mean-barrier exponent against the integral through the sloping barrier
e_res = EPS0 - VB / 2
left, right = WORK - VB / 2 - e_res, WORK + VB / 2 - e_res
sloping = quad(lambda s: kappa(left + (right - left) * s), 0, 1)[0]
assert abs(sloping / kappa((left + right) / 2) - 1) < 0.01

# sizes of neglected effects for these inputs; lead bands centred on the Fermi energy
thick = GAP + LAYER / EPS_R
eta_real = 0.5 - (LAYER / 2 / EPS_R) / thick
sigma_vib = np.sqrt(2 * REORG * KT)
nodes = np.linspace(-6, 6, 61)
weights = np.exp(-nodes**2 / 2)
weights /= weights.sum()


def vib_average(u, **kw):
    return sum(w * extended(u, shift=sigma_vib * x, **kw) for x, w in zip(nodes, weights))


t_band = BAND / 2
R_band = ratio(lambda u: sum(
    integral_chain(u, 0.5, EPS0, GL * t_band / 2, g * t_band / 2, t_band, KT)
    for g in SPINS))
effects = [
    ("incomplete pinning", ratio(lambda u: extended(u, eta=eta_real))),
    ("tip barrier varies with E and V", ratio(lambda u: extended(u, barrier=True))),
    ("second orbital", ratio(lambda u: extended(u, second=True))),
    ("direct vacuum tunnelling", ratio(lambda u: extended(u, direct=True))),
    ("slow vibrations", ratio(vib_average)),
    ("finite lead band", R_band)]
everything = dict(eta=eta_real, barrier=True, second=True, direct=True)
all_p, all_m = vib_average(VB, **everything), vib_average(-VB, **everything)
assert abs(all_m / all_p) > 5

# ---------- output ----------
print(f"Temperature {TEMP:.0f} K, kT = {KT*1e3:.2f} meV")
print(f"Level eps0 = {EPS0:.2f} eV; Gamma_L = {GL*1e3:.0f} meV; "
      f"mean Gamma_R = {GR*1e3:.3f} meV; tip polarization {POL:.1f}")
print("Ratio R = |I(-V)|/|I(+V)| throughout; eV = mu_L - mu_R")
print("V (V) | frozen T, symmetric: |I| (pA) | pinned to L: I(+V), I(-V) (pA), R")
for vb in (0.2, 0.4, 0.6, 0.8, 1.0, 1.2):
    a, b = current(vb, 0.5), current(-vb, 0.5)
    print(f"{vb:.1f} | {current(vb, 0.0):.2f} | {a:.3f}, {b:.2f}, {abs(b/a):.2f}")
print(f"Same frozen T at {VB:.1f} V, three window placements:")
for name, val in frozen.items():
    print(f"  {name}: R = {val:.5f}")
print(f"Level pinned to R at {VB:.1f} V: R = {ratio(lambda u: current(u, -0.5)):.5f}")
print(f"Large-bias estimate of R at {VB:.1f} V: {R_est:.1f}")
print(f"Asymmetry (|I-|-|I+|)/(|I-|+|I+|) at {u_low*1e3:.0f} mV: "
      f"{asym:.4f}; small-bias law {asym_est:.4f}")
for vb in (VB, -VB):
    up, dn = (integral_closed(vb, 0.5, EPS0, GL, g, KT) for g in SPINS)
    print(f"Current spin polarization at {vb:+.1f} V: {(up-dn)/(up+dn):.4f}")
print("Chain dynamics (hopping = hbar = 1): level 0.5, |u| = 1, kT = 0.05,")
print(f"  squared couplings L {chain['tl2']:.2f}, R {chain['tr2']:.2f}")
for eta, a, b, r in chain_rows:
    print(f"  eta = {eta:+.1f}: I(+) = {a:.5f}, I(-) = {b:.5f}, R = {r:.3f}")
print(f"Neglected effects, inputs: work function {WORK:.1f} eV, gap {GAP:.1f} nm,")
print(f"  layer {LAYER:.1f} nm, permittivity {EPS_R:.0f}, second orbital {HOMO:.1f} eV,")
print(f"  reorganization {REORG:.1f} eV, band half-width {BAND:.0f} eV, U = {CHARGING:.0f} eV")
print(f"  eta with incomplete pinning {eta_real:.4f}; vibration width {sigma_vib*1e3:.0f} meV")
print(f"R at {VB:.1f} V, ideal pinned model: {R_pin:.1f}")
for name, val in effects:
    print(f"  with {name}: R = {val:.1f}")
print(f"First five together: I(+V) = {all_p:.2f} pA, I(-V) = {all_m:.1f} pA, "
      f"R = {abs(all_m/all_p):.1f}")
print(f"Occupation change at -{VB:.1f} V: {dn_closed:.2e} electrons; "
      f"charging shift {CHARGING*dn_closed*1e3:.3f} meV")
print(f"Field in the gap at {VB:.1f} V: {VB/thick*10:.1f} MV/cm")
print("PASS")
```

It prints:

```
Temperature 300 K, kT = 25.85 meV
Level eps0 = 0.45 eV; Gamma_L = 40 meV; mean Gamma_R = 0.010 meV; tip polarization 0.4
Ratio R = |I(-V)|/|I(+V)| throughout; eV = mu_L - mu_R
V (V) | frozen T, symmetric: |I| (pA) | pinned to L: I(+V), I(-V) (pA), R
0.2 | 33.44 | 21.691, -59.57, 2.75
0.4 | 81.26 | 33.043, -982.67, 29.74
0.6 | 201.94 | 40.037, -4553.83, 113.74
0.8 | 1015.71 | 44.783, -4707.06, 105.11
1.0 | 3781.88 | 48.215, -4740.50, 98.32
1.2 | 4593.87 | 50.812, -4755.77, 93.60
Same frozen T at 1.0 V, three window placements:
  symmetric: R = 1.00000
  L grounded: R = 98.32083
  R grounded: R = 0.01017
Level pinned to R at 1.0 V: R = 0.01017
Large-bias estimate of R at 1.0 V: 102.5
Asymmetry (|I-|-|I+|)/(|I-|+|I+|) at 50 mV: 0.1151; small-bias law 0.1151
Current spin polarization at +1.0 V: 0.4000
Current spin polarization at -1.0 V: 0.3999
Chain dynamics (hopping = hbar = 1): level 0.5, |u| = 1, kT = 0.05,
  squared couplings L 0.16, R 0.09
  eta = +0.5: I(+) = 0.01004, I(-) = -0.08471, R = 8.441
  eta = +0.0: I(+) = 0.04510, I(-) = -0.04162, R = 0.923
  eta = -0.5: I(+) = 0.08471, I(-) = -0.00930, R = 0.110
Neglected effects, inputs: work function 4.5 eV, gap 0.5 nm,
  layer 0.3 nm, permittivity 3, second orbital -1.6 eV,
  reorganization 0.2 eV, band half-width 5 eV, U = 1 eV
  eta with incomplete pinning 0.4167; vibration width 102 meV
R at 1.0 V, ideal pinned model: 98.3
  with incomplete pinning: R = 75.0
  with tip barrier varies with E and V: R = 69.5
  with second orbital: R = 58.8
  with direct vacuum tunnelling: R = 93.4
  with slow vibrations: R = 89.3
  with finite lead band: R = 99.3
First five together: I(+V) = 83.29 pA, I(-V) = -2721.0 pA, R = 32.7
Occupation change at -1.0 V: 4.87e-04 electrons; charging shift 0.487 meV
Field in the gap at 1.0 V: 16.7 MV/cm
PASS
```
